\section*{Reduced Electric Field in Townsend from Field, Pressure and Gas Temperature}

\section{Problem}

A uniform, static electric field $E=100$ V/cm acts in a gas at pressure $p=1$ Torr and temperature $T=300$ K. Find the reduced field $E/N$ in townsend, where $N$ is the number density of neutral molecules. The gas is ideal, and
\begin{equation}
1\ \mathrm{Torr}=\tfrac{1}{760}\ \mathrm{atm}=133.322\ \mathrm{Pa},\qquad
1\ \mathrm{Td}=10^{-21}\ \mathrm{V\,m^2}=10^{-17}\ \mathrm{V\,cm^2}.
\end{equation}
The two forms of the townsend agree because $1\ \mathrm{m^2}=10^4\ \mathrm{cm^2}$.

\section{A tempting solution}

The field per unit pressure is $E/p=100$ V/(cm Torr). To turn pressure into density, take the density of an ideal gas at 1 atm and $0\,^\circ$C, which is a tabulated constant, and divide it by 760, since the pressure is 1 Torr instead of 1 atm. This is the same as
\begin{equation}
N_{\rm wrong}=\frac{133.322\ \mathrm{Pa}}{(1.380649\times10^{-23}\ \mathrm{J/K})(273.15\ \mathrm{K})}
=3.535\times10^{22}\ \mathrm{m^{-3}}=3.535\times10^{16}\ \mathrm{cm^{-3}} .
\end{equation}
Division then gives
\begin{equation}
\left(\frac{E}{N}\right)_{\rm wrong}=\frac{100\ \mathrm{V/cm}}{3.535\times10^{16}\ \mathrm{cm^{-3}}}
=2.83\times10^{-15}\ \mathrm{V\,cm^2}=283\ \mathrm{Td}.
\end{equation}
The units are right and the size is plausible, but the given temperature of 300 K has not been used.

\section{The fault}

Scaling the density by pressure alone is valid at fixed temperature. The tabulated density belongs to 273.15 K, and the gas here is at 300 K. To see how temperature enters, consider what pressure measures.

Let the molecules have mass $M$, and let $f(v_x)$ be the normalized distribution of their velocity component towards a wall. In unit time, $N v_x f(v_x)\,dv_x$ molecules with component $v_x>0$ strike unit area. In an elastic reflection each one reverses $v_x$ and gives the wall the momentum $2Mv_x$. Therefore
\begin{equation}
p=\int_0^\infty (2Mv_x)\,N v_x f(v_x)\,dv_x
=2NM\int_0^\infty v_x^2 f(v_x)\,dv_x .
\end{equation}
In thermal equilibrium $f$ is a Gaussian of zero mean and variance $k_{\rm B}T/M$. It is even in $v_x$, so the integral over positive velocities is half the variance:
\begin{equation}
p=2NM\cdot\frac12\,\frac{k_{\rm B}T}{M}=Nk_{\rm B}T .
\label{eq:gas}
\end{equation}
The molecular mass has cancelled. Pressure is the product of a density and a thermal energy, so a warmer gas reaches the same pressure with fewer molecules. The tempting solution has too many molecules by the factor $300/273.15=1.098$, and its reduced field is about 9\% below the correct value.

\section{The right solution}

Equation (\ref{eq:gas}), solved for $N$ at the actual gas temperature, gives
\begin{align}
N=\frac{p}{k_{\rm B}T}
&=\frac{133.322\ \mathrm{Pa}}{(1.380649\times10^{-23}\ \mathrm{J/K})(300\ \mathrm{K})}\nonumber\\
&=3.2188\times10^{22}\ \mathrm{m^{-3}}
=3.2188\times10^{16}\ \mathrm{cm^{-3}} .
\end{align}
Here $1\ \mathrm{Pa}=1\ \mathrm{J/m^3}$, so the quotient is an inverse volume, and $1\ \mathrm{m^{-3}}=10^{-6}\ \mathrm{cm^{-3}}$. The tabulated density leads to the same value when it is multiplied by $273.15/300$ as well as by $1/760$.

The reduced field follows by division:
\begin{align}
\frac{E}{N}&=\frac{100\ \mathrm{V/cm}}{3.2188\times10^{16}\ \mathrm{cm^{-3}}}
=3.1067\times10^{-15}\ \mathrm{V\,cm^2}\nonumber\\
&=\frac{3.1067\times10^{-15}}{10^{-17}}\ \mathrm{Td}
\approx 311\ \mathrm{Td}.
\end{align}
In SI units this is $3.107\times10^{-19}\ \mathrm{V\,m^2}$.

\subsection*{A formula in laboratory units}

Eliminating $N$ gives $E/N=Ek_{\rm B}T/p$. Let $E'$ be the number of V/cm, $p'$ the number of Torr and $T'$ the number of kelvin. Then $E=100E'$ V/m and $p=133.322\,p'$ Pa, and division by $10^{-21}\ \mathrm{V\,m^2}$ expresses the result in townsend:
\begin{equation}
\frac{E/N}{1\ \mathrm{Td}}
=\frac{100\times1.380649\times10^{-23}}{133.322\times10^{-21}}\,
\frac{E'T'}{p'}
=0.010356\,\frac{E'T'}{p'} .
\label{eq:short}
\end{equation}
For a second case with 40 V/cm, 2.5 Torr and 350 K, this gives
\begin{equation}
0.010356\times\frac{40\times350}{2.5}=58.0\ \mathrm{Td}.
\end{equation}
Dividing the field by the tabulated density, scaled to this pressure and temperature, also gives 58.0 Td.

For small changes, the logarithm of $E/N=Ek_{\rm B}T/p$ yields
\begin{equation}
\frac{d(E/N)}{E/N}=\frac{dE}{E}+\frac{dT}{T}-\frac{dp}{p}.
\end{equation}
At 300 K and fixed $E$ and $p$, an error of 1 K changes the result by $1/300$ of itself, or about 1 Td. The value 311 Td is the conversion of the stated inputs; a measured reduced field is no more certain than its field, pressure and gas temperature.

\section{Why the field is divided by density}

An electron gains energy from the field between collisions, and the density sets how often collisions occur. Suppose that electrons collide singly with cold molecules, with a cross section $\sigma(v)$ that depends on the electron speed $v$. Let $e>0$ be the elementary charge, and measure velocity along the force, opposite to the field. Between collisions $dv_\parallel/dt=eE/m_e$, and the chance of a collision in $dt$ is $N\sigma(v)v\,dt$. With the scaled time $s=Nt$ these become
\begin{equation}
\frac{dv_\parallel}{ds}=\frac{e}{m_e}\,\frac{E}{N},\qquad
\text{chance of a collision in } ds=\sigma(v)v\,ds .
\end{equation}
Neither statement contains $E$ or $N$ separately. If the outcome of a collision depends on the electron velocity but not on $N$, the steady velocity distribution in a given gas depends on field and density through $E/N$. The argument requires a uniform, steady swarm. It can fail when collisions between electrons or three-body collisions matter, since their rates bring in other densities or other powers of $N$. Collisions with excited molecules preserve the scaling if the excited fraction is fixed, but can break it if that fraction changes with the discharge conditions.

\subsection*{A model that can be solved}

Let the collision frequency be $\nu=Nk_c$, with a rate coefficient $k_c$ independent of speed. Each collision sends the electron in a random direction and removes a fraction $\delta$ of its energy. Since the mean velocity just after a collision is zero, collisions remove momentum at the mean rate $\nu m_ew$, where $w$ is the drift velocity:
\begin{equation}
\frac{d(m_ew)}{dt}=eE-\nu m_ew .
\end{equation}
In the steady state the left side vanishes, so
\begin{equation}
w=\frac{eE}{m_e\nu}=\frac{e}{m_ek_c}\,\frac{E}{N}.
\label{eq:drift}
\end{equation}
The field supplies the mean power $eEw$ to each electron, and collisions remove $\delta\nu\langle\varepsilon\rangle$, where $\langle\varepsilon\rangle$ is the mean kinetic energy. The frequency can be taken out of the average because it does not depend on speed. Equating gain and loss, and replacing $eE$ by $m_e\nu w$ from Eq.~(\ref{eq:drift}), gives
\begin{equation}
\langle\varepsilon\rangle=\frac{eEw}{\delta\nu}
=\frac{(m_e\nu w)w}{\delta\nu}=\frac{m_ew^2}{\delta}.
\label{eq:energy}
\end{equation}
In this model the drift velocity is proportional to $E/N$ and the mean energy to its square.

Take the round values $k_c=10^{-7}\ \mathrm{cm^3/s}$ and $\delta=0.25$, which do not represent a particular gas. Then
\begin{align}
\nu&=(3.219\times10^{16}\ \mathrm{cm^{-3}})(10^{-7}\ \mathrm{cm^3/s})
=3.219\times10^{9}\ \mathrm{s^{-1}},\\
w&=\frac{e}{m_e}\,\frac{10^4\ \mathrm{V/m}}{3.219\times10^{9}\ \mathrm{s^{-1}}}
=5.46\times10^{7}\ \mathrm{cm/s},\\
\langle\varepsilon\rangle&=
\frac{(100\ \mathrm{eV/cm})(5.464\times10^7\ \mathrm{cm/s})}
{0.25\times3.219\times10^9\ \mathrm{s^{-1}}}
=6.79\ \mathrm{eV}.
\end{align}

A Monte Carlo calculation that follows individual flights and collisions tests these balances. For the stated conditions it gives $5.460\times10^7$ cm/s and 6.78 eV. With field and pressure both raised tenfold at 300 K, it gives $5.466\times10^7$ cm/s and 6.79 eV. The collisions are ten times as frequent, but the velocity gained between them is the same on average.

\section{Heating at fixed pressure and at fixed density}

The quantity $E/p$ used in the tempting solution can replace $E/N$ when all gases compared have the same temperature. Now heat the gas to 600 K while holding $E$ and $p$ fixed, as in a chamber whose pressure is regulated. The density halves to $1.609\times10^{16}\ \mathrm{cm^{-3}}$, and
\begin{equation}
\frac{E}{N}=0.010356\times\frac{100\times600}{1}\ \mathrm{Td}=621\ \mathrm{Td},
\end{equation}
although $E/p$ is still 100 V/(cm Torr). With $k_c$ and $\delta$ held fixed, Eqs.~(\ref{eq:drift}) and (\ref{eq:energy}) predict twice the drift velocity and four times the mean energy. The Monte Carlo values are $1.092\times10^8$ cm/s and 27.15 eV, in agreement. So large an energy would open loss channels in a molecular gas that the model omits; the factor of four belongs to the model, whereas the doubling of $E/N$ follows from the gas law.

A sealed, uniformly heated vessel of fixed volume behaves differently. Its density stays the same, so the pressure rises from 1 to 2 Torr as the temperature goes from 300 to 600 K. Equation (\ref{eq:short}) then contains $600/2=300/1$, and the reduced field remains 311 Td while $E/p$ halves. The temperature reading alone therefore does not tell how $E/N$ changes: one must also know what is held fixed.

\section{What the number means in a reactor}

Parallel-plate reactors for plasma-enhanced deposition can work near 1 Torr with gaps of a few centimetres; these are rough values. A uniform field of 100 V/cm across 2 cm needs 200 V. Such a field can occur at ignition or in the sheaths near the electrodes. The quasineutral bulk of an established discharge can have a much weaker field, so 311 Td should not be assigned to it without knowledge of the field there. The gas may also be well above room temperature, and at fixed field and pressure a gas at 600 K doubles the answer. Of the effects sized here, this is the largest correction to the conversion itself. Non-ideality is negligible by comparison: for an assumed second virial coefficient of magnitude $100\ \mathrm{cm^3/mol}$, the relative correction to the pressure is $5\times10^{-6}$.

The swarm model is less secure than the conversion. Its $\delta=0.25$ is far above the fraction lost to elastic recoil, which is of order $m_e/M$; it is a crude substitute for inelastic losses, which in a real gas have thresholds and vary with the electron energy. Neglecting the thermal motion of the gas is mild, since the thermal energy $\frac32k_{\rm B}T$ is 0.6\% of the mean electron energy at 300 K.

Ionization is also omitted, and its possible size can be estimated from above. For an assumed threshold of 15 eV, 10.4\% of the collisions in the model occur above threshold. If each of them ionized, an electron drifting 2 cm, the width of the gap, in the steady swarm would cause on average
\begin{equation}
\frac{0.104\times(3.219\times10^9\ \mathrm{s^{-1}})(2\ \mathrm{cm})}
{5.464\times10^7\ \mathrm{cm/s}}\approx12
\end{equation}
ionizations. Their energy cost, relative to the loss already in the model, would be
\begin{equation}
\frac{0.104\times15\ \mathrm{eV}}{0.25\times6.79\ \mathrm{eV}}\approx0.92 .
\end{equation}
Within the model's energy distribution, the number of ionizations is a high estimate, because not every collision above threshold ionizes. The energy ratio counts only the threshold energy and leaves out the heating of the new electrons. These figures do not give the actual amount of ionization, but they are too large to justify neglecting it, so the assumption of a constant electron number is not secured for this gap at 311 Td. The model's drift velocity and mean energy illustrate the scaling and do not predict the values in a reactor.

\subsection*{Fields that vary in space or time}

A local value of $E/N$ describes the electrons if they adjust faster than the field changes. In the model, an electron without a field keeps the fraction $(1-\delta)^n$ of its energy after $n$ collisions. The number of collisions in time $t$ has a Poisson distribution of mean $\nu t$, so the mean fraction kept is
\begin{equation}
\sum_{n=0}^{\infty}e^{-\nu t}\frac{(\nu t)^n}{n!}(1-\delta)^n
=e^{-\nu t}e^{(1-\delta)\nu t}=e^{-\delta\nu t}.
\end{equation}
The relaxation time is $\tau=1/(\delta\nu)=1.24$ ns, during which the swarm drifts $w\tau=0.68$ mm. This is short compared with the 20 mm gap, but a sheath field can change appreciably over such a distance. There the local $E/N$ can still be calculated, but it no longer fixes the electron energy.

For a drive at 13.56 MHz, the angular frequency times $\tau$ is 0.106. The heating power depends on the square of the field and so varies at twice the drive frequency, for which the product is 0.21. The mean energy in the model therefore follows the changing field with a modest lag. The value 311 Td then refers to the instant at which the field is 100 V/cm.

\section*{Table of computed values}
\begin{verbatim}
CONVERSION
Field: 100 V/cm
Pressure: 1 Torr = 133.322 Pa
Gas temperature: 300 K
Boltzmann constant: 1.380649e-23 J/K
Gas density from gas law: 3.2188e+16 cm^-3
Gas density from Loschmidt value: 3.2188e+16 cm^-3
E/N: 3.1067e-15 V cm^2 = 3.1067e-19 V m^2
E/N: 310.67 Td
Shortcut constant C: 0.010356 Td Torr cm/(V K)
Second case: 40 V/cm, 2.5 Torr, 350 K
Second case, shortcut: 57.992 Td
Second case, Loschmidt density: 57.992 Td
MODEL SWARM
Rate coefficient: 1.0e-07 cm^3/s
Energy fraction lost per collision: 0.25
Collision frequency: 3.219e+09 1/s
Drift velocity, formula: 5.464e+07 cm/s
Mean energy, formula: 6.79 eV
base: E/N = 310.7 Td
  simulated drift velocity: 5.460e+07 cm/s
  simulated mean energy: 6.78 eV
10x E and p: E/N = 310.7 Td
  simulated drift velocity: 5.466e+07 cm/s
  simulated mean energy: 6.79 eV
600 K gas: E/N = 621.3 Td
  simulated drift velocity: 1.092e+08 cm/s
  simulated mean energy: 27.15 eV
NEGLECTED EFFECTS
Gas density at 600 K, same pressure: 1.6094e+16 cm^-3
Assumed virial size: 100 cm^3/mol
Relative non-ideality of gas: 5.3e-06
Gas thermal energy / electron energy: 0.0057
Energy relaxation time: 1.24 ns
Energy relaxation length: 0.68 mm
Electrode gap: 20 mm
Drive frequency: 13.56 MHz
Angular frequency x relaxation time: 0.106
Ionization threshold: 15 eV
Collisions above threshold: 10.4 percent
High estimate, ionizations per electron in gap: 12.3
High estimate, ionization loss / model loss: 0.92
\end{verbatim}
